**Young modulus from a longitudinal modulus with the wrong Poisson ratio**

For an isotropic film, the Young modulus is $E=Mf(\nu)$ with $f(\nu)=1-2\nu^2/(1-\nu)$, where $M$ is the longitudinal modulus and $\nu$ the Poisson ratio. The program asserts this formula and its slope against a numerical inversion of the stress–strain relations that define $E$ and $\nu$. Using 0.25 where the truth is 0.30 multiplies $E$ by 175/156, an overestimate of 12.2 percent. For a film with $M=10.80$ GPa, the inferred value is 9.00 GPa instead of 8.02 GPa. A simulated pulse echo in a sliced film, converted with the wrong ratio, gives an overestimate of 12.1 percent, and the program asserts agreement with the predicted ratio within 0.005. It also asserts the formulas for a strip with one side held, for an anisotropic film, for a flat relaxation spectrum and for the adiabatic correction. The output sizes some of the neglected effects for the same film, using assumed input errors and material parameters. The model leaves out the metal coating that usually absorbs the light pulse on a transparent film, and the echo delay it causes is not sized.

## Program and output

```python
"""
Result under test: in an isotropic film E = M f(nu), with
f(nu) = (1+nu)(1-2nu)/(1-nu) = 1 - 2 nu^2/(1-nu).
Using nu = 0.25 where the truth is 0.30 makes E about 12 percent too large.
E: Young modulus, nu: Poisson ratio, M: longitudinal modulus (sides held),
rho: density, d: film thickness, t: echo time, v: longitudinal sound speed.
Axis 3 (array index 2) is the film normal. SI units inside the program.
"""
from fractions import Fraction
import numpy as np
import sympy as sp
from scipy.optimize import brentq


def factor(nu):
    """Derived formula for E/M."""
    return 1 - 2 * nu**2 / (1 - nu)


def stiffness(young, nu):
    """Normal-strain stiffness, by inverting the free-side definitions."""
    compliance = np.array([[1, -nu, -nu], [-nu, 1, -nu], [-nu, -nu, 1]]) / young
    return np.linalg.inv(compliance)


def factor_from_definition(nu):
    return 1 / stiffness(1.0, nu)[2, 2]


def percent(ratio):
    return 100 * (ratio - 1)


# Conversion factor, its slope and its sign
for nu in np.linspace(0.02, 0.48, 24):
    direct = factor_from_definition(nu)
    assert abs(direct - factor(nu)) < 1e-10
    assert abs(direct - (1 + nu) * (1 - 2 * nu) / (1 - nu)) < 1e-10
    step = 1e-5
    slope = (factor_from_definition(nu + step)
             - factor_from_definition(nu - step)) / (2 * step)
    assert abs(slope + 2 * nu * (2 - nu) / (1 - nu)**2) < 1e-6
    assert slope < 0
    held = stiffness(1.0, nu)
    assert abs(held[0, 2] / held[2, 2] - nu / (1 - nu)) < 1e-10

nu_true, nu_assumed = 0.30, 0.25
exact_ratio = factor(Fraction(1, 4)) / factor(Fraction(3, 10))
ratio = factor_from_definition(nu_assumed) / factor_from_definition(nu_true)
assert abs(ratio - float(exact_ratio)) < 1e-12
assert 0.115 < ratio - 1 < 0.125


def log_slope(nu):
    return -2 * nu * (2 - nu) / (1 - nu)**2 / factor(nu)


shift = nu_assumed - nu_true
tangent_ratio = 1 + log_slope(nu_true) * shift
midpoint_ratio = np.exp(log_slope((nu_true + nu_assumed) / 2) * shift)
assert tangent_ratio > ratio
assert abs(midpoint_ratio - ratio) < 0.002


# One side held (index 1), the other free (index 0), pull along index 2
def one_side_held(nu):
    block = stiffness(1.0, nu)[np.ix_([0, 2], [0, 2])]
    return 1 / np.linalg.inv(block)[1, 1]


for nu in (0.1, 0.25, 0.3, 0.4):
    assert abs(one_side_held(nu) - 1 / (1 - nu**2)) < 1e-10
strip_ratio = one_side_held(nu_true) / one_side_held(nu_assumed)

# Poisson ratio at which the overestimate is 5 percent
nu_five = brentq(lambda x: factor_from_definition(x)
                 / factor_from_definition(nu_true) - 1.05, 0.1, 0.3)
assert abs(factor(nu_five) / factor(nu_true) - 1.05) < 1e-9

# Worked example: porous organosilicate film, rough typical values
d, rho, t_echo = 300e-9, 1200.0, 200e-12
v = 2 * d / t_echo
M = rho * v**2
E_true = M * factor(nu_true)
E_wrong = M * factor(nu_assumed)


# Virtual experiment: slices of film, pressure pulse on top, rigid base
def simulated_echo_time(modulus, density, thickness, width):
    slices, dt, centre = 600, 0.05e-12, 25e-12
    h = thickness / slices
    mass = np.full(slices, density * h)
    mass[0] /= 2
    u = np.zeros(slices + 1)
    velocity = np.zeros(slices)
    surface = []
    for n in range(5200):
        tension = modulus * np.diff(u) / h
        force = tension.copy()
        force[1:] -= tension[:-1]
        force[0] += np.exp(-0.5 * ((n * dt - centre) / width)**2)
        velocity += dt * force / mass
        u[:-1] += dt * velocity
        surface.append(velocity[0])
    surface = np.abs(np.array(surface))
    cut = 2000
    return (cut + np.argmax(surface[cut:]) - np.argmax(surface[:cut])) * dt


pulse_width = 5e-12
film = stiffness(E_true, nu_true)
t_sim = simulated_echo_time(film[2, 2], rho, d, pulse_width)
M_sim = rho * (2 * d / t_sim)**2
E_sim_wrong = M_sim * factor(nu_assumed)
assert abs(t_sim / t_echo - 1) < 2e-3      # time step and slice dispersion
assert abs(E_sim_wrong / E_true - float(exact_ratio)) < 5e-3

# Errors of the measured inputs
thick_ratio = rho * (2 * 1.02 * d / t_echo)**2 / M
dense_ratio = 1.05 * rho * v**2 / M


# In-plane stiffness C11 = C22 unequal to C33, other constants fixed
def anisotropic_ratio(scale):
    C = film.copy()
    C[0, 0] *= scale
    C[1, 1] *= scale
    assert np.all(np.linalg.eigvalsh(C) > 0)
    direct = 1 / np.linalg.inv(C)[2, 2]
    formula = C[2, 2] - 2 * C[0, 2]**2 / (C[0, 0] + C[0, 1])
    assert abs(direct / formula - 1) < 1e-10
    return direct / E_true


stiff_plane, soft_plane = anisotropic_ratio(1.1), anisotropic_ratio(0.9)

# Relaxation: flat spectrum of single-time relaxations, unit strength
f_pulse, f_slow, loss_tangent = 1 / (2 * np.pi * pulse_width), 1.0, 0.003
log_range = np.log(f_pulse / f_slow)
log_tau = np.linspace(-70, 70, 140001)
spacing = log_tau[1] - log_tau[0]
storage_slow = np.sum(1 / (1 + np.exp(-2 * log_tau))) * spacing
storage_fast = np.sum(1 / (1 + np.exp(-2 * (log_tau + log_range)))) * spacing
loss = np.sum(0.5 / np.cosh(log_tau)) * spacing
assert abs((storage_fast - storage_slow) / (2 / np.pi * loss * log_range) - 1) < 1e-4
relax_drop = 2 / np.pi * loss_tangent * log_range

# Adiabatic minus isothermal modulus, from a thermoelastic free energy
e, T, T0, m, g, c = sp.symbols("e T T0 m g c", positive=True)
free_energy = m * e**2 / 2 - g * e * (T - T0) - c * (T * sp.log(T / T0) - T + T0)
T_adiabatic = sp.solve(-sp.diff(free_energy, T), T)[0]
stress = sp.diff(free_energy, e).subs(T, T_adiabatic)
gap = sp.diff(stress, e).subs(e, 0) - m
assert sp.simplify(gap - T0 * g**2 / c) == 0
temperature, expansion, heat = 300.0, 45e-6, 1000.0
K = M * (1 + nu_true) / (3 * (1 - nu_true))
assert abs(film.sum() / 9 / K - 1) < 1e-10
thermal_gap = temperature * (K * expansion)**2 / (rho * heat)

# Finite spot and finite pores
spot_radius, pore_radius = 10e-6, 1e-9
edge_time = spot_radius / v
wavelength = v / f_pulse
pore_parameter = (2 * np.pi * pore_radius / wavelength)**2
assert edge_time > t_echo

print("CONVERSION FACTOR E/M")
for nu in (0.20, 0.25, 0.30, 0.35):
    print(f"nu = {nu:.2f}: E/M = {factor(nu):.4f}, E = {M*factor(nu)/1e9:.2f} GPa")
print(f"exact ratio f(0.25)/f(0.30) = {exact_ratio} = {ratio:.4f}")
print(f"overestimate of E = {percent(ratio):.1f} percent")
print(f"tangent estimate from nu = 0.30: {percent(tangent_ratio):.1f} percent")
print(f"midpoint log slope at nu = 0.275: {log_slope(0.275):.3f}")
print(f"midpoint estimate: {percent(midpoint_ratio):.1f} percent")
print(f"reverse mistake (0.30 for true 0.25): {percent(1/ratio):.1f} percent")
print(f"one side held, same mistake: {percent(strip_ratio):.1f} percent")
print(f"nu giving a 5 percent overestimate: {nu_five:.3f}")
print("WORKED EXAMPLE (rough typical porous SiCOH)")
print(f"thickness = {d*1e9:.0f} nm")
print(f"density = {rho/1000:.2f} g/cm3")
print(f"echo time = {t_echo*1e12:.0f} ps")
print(f"sound speed = {v:.0f} m/s")
print(f"longitudinal modulus M = {M/1e9:.2f} GPa")
print(f"E with true nu 0.30 = {E_true/1e9:.2f} GPa")
print(f"E with assumed nu 0.25 = {E_wrong/1e9:.2f} GPa")
print(f"difference = {(E_wrong-E_true)/1e9:.2f} GPa")
print("VIRTUAL EXPERIMENT")
print(f"pulse width (standard deviation) = {pulse_width*1e12:.0f} ps")
print(f"simulated echo time = {t_sim*1e12:.2f} ps")
print(f"M from simulated echo = {M_sim/1e9:.2f} GPa")
print(f"E from it with nu 0.25 = {E_sim_wrong/1e9:.2f} GPa")
print(f"overestimate found = {percent(E_sim_wrong/E_true):.1f} percent")
print("NEGLECTED EFFECTS")
print(f"thickness 2 percent high: E {percent(thick_ratio):+.1f} percent")
print(f"density 5 percent high: E {percent(dense_ratio):+.1f} percent")
print(f"C11 10 percent above C33: true E3 {percent(stiff_plane):+.1f} percent")
print(f"C11 10 percent below C33: true E3 {percent(soft_plane):+.1f} percent")
print(f"assumed loss tangent = {loss_tangent:.3f}")
print(f"pulse frequency = {f_pulse/1e9:.1f} GHz, slow test = {f_slow:.0f} Hz")
print(f"modulus drop to slow test, flat spectrum = {100*relax_drop:.1f} percent")
print(f"temperature = {temperature:.0f} K")
print(f"assumed volume expansion = {expansion*1e6:.0f} ppm/K")
print(f"assumed specific heat = {heat:.0f} J/(kg K)")
print(f"bulk modulus K = {K/1e9:.2f} GPa")
print(f"adiabatic minus isothermal M = {thermal_gap/1e9:.3f} GPa")
print(f"the same as a share of M = {100*thermal_gap/M:.2f} percent")
print(f"spot radius = {spot_radius*1e6:.0f} um")
print(f"edge-to-centre time through the film = {edge_time*1e12:.0f} ps")
print(f"pulse wavelength = {wavelength*1e9:.0f} nm")
print(f"pore radius = {pore_radius*1e9:.0f} nm")
print(f"pore parameter (ka)^2 = {pore_parameter:.4f}")
print("checks complete")
```

Output:

```
CONVERSION FACTOR E/M
nu = 0.20: E/M = 0.9000, E = 9.72 GPa
nu = 0.25: E/M = 0.8333, E = 9.00 GPa
nu = 0.30: E/M = 0.7429, E = 8.02 GPa
nu = 0.35: E/M = 0.6231, E = 6.73 GPa
exact ratio f(0.25)/f(0.30) = 175/156 = 1.1218
overestimate of E = 12.2 percent
tangent estimate from nu = 0.30: 14.0 percent
midpoint log slope at nu = 0.275: -2.281
midpoint estimate: 12.1 percent
reverse mistake (0.30 for true 0.25): -10.9 percent
one side held, same mistake: 3.0 percent
nu giving a 5 percent overestimate: 0.281
WORKED EXAMPLE (rough typical porous SiCOH)
thickness = 300 nm
density = 1.20 g/cm3
echo time = 200 ps
sound speed = 3000 m/s
longitudinal modulus M = 10.80 GPa
E with true nu 0.30 = 8.02 GPa
E with assumed nu 0.25 = 9.00 GPa
difference = 0.98 GPa
VIRTUAL EXPERIMENT
pulse width (standard deviation) = 5 ps
simulated echo time = 200.05 ps
M from simulated echo = 10.79 GPa
E from it with nu 0.25 = 9.00 GPa
overestimate found = 12.1 percent
NEGLECTED EFFECTS
thickness 2 percent high: E +4.0 percent
density 5 percent high: E +5.0 percent
C11 10 percent above C33: true E3 +2.3 percent
C11 10 percent below C33: true E3 -2.6 percent
assumed loss tangent = 0.003
pulse frequency = 31.8 GHz, slow test = 1 Hz
modulus drop to slow test, flat spectrum = 4.6 percent
temperature = 300 K
assumed volume expansion = 45 ppm/K
assumed specific heat = 1000 J/(kg K)
bulk modulus K = 6.69 GPa
adiabatic minus isothermal M = 0.023 GPa
the same as a share of M = 0.21 percent
spot radius = 10 um
edge-to-centre time through the film = 3333 ps
pulse wavelength = 94 nm
pore radius = 1 nm
pore parameter (ka)^2 = 0.0044
checks complete
```
